# Why Strong Light Flattens a Depleted Surface, and When the Photovoltage Saturates

**Q.** I have an n-type GaN surface whose bands bend up by about 1 V in the dark. Under above-gap light its potential moves towards that of flat bands. Has the light removed the surface charge?

**A.** It need not. Let me hold the surface charge fixed and see whether the bands can still flatten.

Put the surface at $x=0$ and the semiconductor at $x>0$. The surface carries charge $-Q$ per unit area, with $Q>0$, and there is no field outside. Let $\phi$ be the electrostatic potential, $\rho$ the charge density and $\varepsilon$ the permittivity. For now the material beyond the space-charge layer is neutral and uniform, with $\phi=0$. The upward band bending, in volts, is then $V=-\phi(0)$.

Since the field vanishes deep inside, Gauss's law requires

$$\int_0^\infty \rho\,dx=Q ,$$

in the dark and in light alike. Next, multiply Poisson's equation $\phi''=-\rho/\varepsilon$ by $x$ and integrate by parts:

$$-\frac1\varepsilon\int_0^\infty x\rho\,dx=\big[x\phi'\big]_0^\infty-\int_0^\infty\phi'\,dx=0-[0-\phi(0)]=-V .$$

The boundary term vanishes because the field decays faster than $1/x$. Hence

$$V=\frac1\varepsilon\int_0^\infty x\rho\,dx=\frac{Q\bar x}{\varepsilon},\qquad \bar x=\frac1Q\int_0^\infty x\rho\,dx .$$

The bending measures the mean depth $\bar x$ of the compensating charge. Light can flatten the bands at fixed $Q$ by bringing that charge closer to the surface.

**Q.** What brings it closer?

**A.** In the dark the compensating charge consists of ionized donors, which cannot move. To collect enough of them the layer must be deep. In the example below $\bar x$ is about 160 nm.

Light supplies mobile carriers of both signs. The field in the layer points towards the surface, so it drives holes to the surface and electrons inward. The holes put positive charge close to the negative surface charge, and the electrons fill in the deeper part of the depleted region, away from the surface. Subtracting the dark and illuminated forms of the last equation gives

$$V_0-V_{\rm lit}=\frac1\varepsilon\int_0^\infty x\,(\rho_{\rm dark}-\rho_{\rm light})\,dx ,$$

where $V_0$ is the dark bending and $V_{\rm lit}$ the bending that remains. The rearranged charge $\rho_{\rm light}-\rho_{\rm dark}$ integrates to zero, but it has a dipole opposed to the dark one. This is the precise sense in which separated photocarriers screen the surface charge.

**Q.** How much bending remains for a given carrier density?

**A.** We need the carrier profiles, hence some assumptions. All donors, of density $N$, are ionized. The carriers obey Boltzmann statistics, and dark holes are negligible. The light maintains an excess pair density $ND$ just beyond the layer, so $D$ is the excess in units of the doping. Both quasi-Fermi levels are flat across the layer, which means that the currents there need negligible driving forces.

Let $q$ be the elementary charge and $kT$ the thermal energy. Use $\psi=q\phi/kT$ and measure $x$ in Debye lengths, $\lambda=\sqrt{\varepsilon kT/(q^2N)}$. Then, in units of $N$,

$$n=(1+D)e^{\psi},\qquad p=De^{-\psi},$$

$$\psi''=-(1+p-n)=-1-De^{-\psi}+(1+D)e^{\psi}.$$

Multiply by $\psi'$. The left side becomes the derivative of $\psi'^2/2$, and the right side is a total derivative too. Since $\psi$ and $\psi'$ both vanish deep inside,

$$\tfrac12\psi'^2=-\psi+D(e^{-\psi}-1)+(1+D)(e^{\psi}-1).$$

At the surface $\psi=-v$, with $v=qV_{\rm lit}/kT$. Gauss's law gives $\phi'(0)=Q/\varepsilon$, or in scaled form

$$\psi'(0)=\frac{q\lambda Q}{\varepsilon kT}=\frac{Q}{qN\lambda}\equiv s .$$

The second equality uses the definition of $\lambda^2$. Therefore

$$s^2=2\left[v+D(e^{v}-1)+(1+D)(e^{-v}-1)\right].$$

In the dark $D=0$, so with $v_0=qV_0/kT$ we have $s^2=2(v_0-1+e^{-v_0})$. Equating the two expressions for the same $s$ and collecting the terms in $D$ gives

$$D=\frac{v_0+e^{-v_0}-v-e^{-v}}{e^{v}+e^{-v}-2}.$$

This is the excess needed to reduce the bending from $v_0$ to $v$. It diverges as $v\to0$: in this classical model, perfectly flat bands are a limit that is approached but not reached.

**Q.** Then what do weak and strong light do?

**A.** Take $D\ll1$ with $v$ still well above one. The small exponentials drop out, and the denominator becomes $e^v$ to leading order:

$$De^{v}\simeq v_0-v,\qquad v\simeq\ln\frac{v_0-v}{D}.$$

Differentiating $v+\ln D=\ln(v_0-v)$ gives

$$\frac{dv}{d\ln D}=-\frac{v_0-v}{v_0-v+1}.$$

Once the bending has dropped by many $kT/q$, it falls by nearly one $kT/q$ for each factor $e$ in $D$. An excess far below the doping already removes much of the bending, because the field concentrates holes at the surface by the factor $e^v$.

For $D\gg1$, group the first integral as

$$\frac{s^2}{2}=(v+e^{-v}-1)+D(e^v+e^{-v}-2).$$

The first bracket is at most $v^2/2$ and the second at least $v^2$, so dropping the first changes the right side by a fraction of at most $1/(2D)$. Since $e^v+e^{-v}-2=4\sinh^2(v/2)$,

$$s^2\simeq8D\sinh^2\frac v2,\qquad v\simeq2\,\mathrm{arsinh}\frac{s}{\sqrt{8D}}\;\to\;\frac{s}{\sqrt{2D}} .$$

With these classical densities the bending vanishes as $D^{-1/2}$. If traps change the surface charge during illumination, $s$ changes, but the limit remains zero as long as $s$ stays bounded.

**Q.** Please put my surface into these formulas.

**A.** I take rough typical parameters for n-type GaN at 300 K: $N=10^{16}$ cm$^{-3}$, relative permittivity 9, and $V_0=1$ V. Then $kT/q=25.85$ mV, $v_0=38.68$ and $\lambda=35.9$ nm. The scaled charge is

$$s=\sqrt{2(38.68-1)}=8.68,$$

or $3.11\times10^{11}$ elementary charges per cm$^2$. This is the net surface charge, after compensation of the polarization charge.

For an excess of $3.56\times10^{13}$ cm$^{-3}$, $D=0.00356$. The weak-light equation is satisfied by $v=9.03$, since $\ln[(38.68-9.03)/0.00356]=9.03$. The remaining bending is 233 mV, so more than three quarters has gone.

To bring the bending down to $kT/q$, set $v=1$:

$$D=\frac{38.68-1-0.368}{2.718+0.368-2}=34.4 .$$

That is $3.44\times10^{17}$ cm$^{-3}$, far above the doping. Partial flattening is easy; flattening to within the thermal voltage requires high injection.

At $D=100$ the mean depth of the compensating charge is 2.5 nm in this classical model, and the separated charge is $2.97\times10^{11}$ cm$^{-2}$, almost the whole surface charge. The total compensating charge has not changed.

**Q.** Do holes provide all the compensation at that point?

**A.** No. With the classical densities used here they provide 57% at $D=100$, less than the 76% at $D=1$. At low injection uncovered donors supply the rest. At high injection the rest comes from a deficit of electrons relative to their raised density $1+D$.

For $D\gg1$ the share can be calculated. Write $u=-\psi$. The approximation above gives $|du/dx|=\sqrt{8D}\sinh(u/2)$, so the hole charge is

$$\int_0^v\frac{D(e^u-1)}{\sqrt{8D}\sinh(u/2)}\,du
=\sqrt{\frac D8}\int_0^v2e^{u/2}\,du
=\sqrt{2D}\,(e^{v/2}-1).$$

Dividing by $s=\sqrt{8D}\sinh(v/2)$ gives $1/(1+e^{-v/2})$. It tends to one half as the bands flatten. For small $v$, holes gather as readily as electrons are repelled.

This division of the charge is a classical result. At $D=100$ the layer is thinner than the thermal wavelengths of the carriers, roughly 4 nm for holes and 10 nm for electrons. Both are then kept away from the surface by their wave nature, the lighter electrons further than the holes, and the missing electrons supply nearly all of the positive charge. For an impenetrable surface and effective masses of 0.2 and 1, solving the Schrödinger and Poisson equations together lowers the hole share from 57% to a few per cent. The bending changes much less, from 16 to 19 mV. Both numbers depend on the hole mass: a mass of 2 gives a share of 8% and leaves the bending at 16 mV. At weaker light the share hardly changes, but the same treatment raises the bending by about 6 mV, for example from 233 to 240 mV. The limit of zero bending at very high density is a classical result too.

**Q.** So my measured surface photovoltage should stop at 1 V?

**A.** Only if the material behind the layer adds no voltage. So far I have taken that region as uniform. In a thick sample the excess decays into the bulk, and electrons and holes diffuse at different rates. A field then arises that keeps the total current zero.

Let $P(x)$ be the excess pair density there, with $n=N+P$ and $p=P$ by quasi-neutrality. With mobilities $\mu_n$ and $\mu_p$ and the Einstein relation,

$$0=q(\mu_nn+\mu_pp)E+kT(\mu_n-\mu_p)P',$$

$$E=-\frac{kT}{q}\,\frac{(\mu_n-\mu_p)P'}{\mu_nN+(\mu_n+\mu_p)P}.$$

The potential at the inner edge of the space-charge layer, relative to the deep bulk, is the integral of $E$ from that edge inward. There $P$ runs from $ND$ to zero; reversing the limits cancels the minus sign:

$$V_D=\frac{kT}{q}\int_0^{ND}\frac{(\mu_n-\mu_p)\,dP}{\mu_nN+(\mu_n+\mu_p)P}
=\frac{kT}{q}\,\frac{b-1}{b+1}\ln\!\left[1+\frac{(b+1)D}{b}\right],$$

with $b=\mu_n/\mu_p$. This is the Dember voltage. For $b>1$ the faster electrons run ahead into the bulk and leave the illuminated side positive.

Relative to the deep bulk, the surface potential is $-V_0$ in the dark and $V_D-V_{\rm lit}$ in light. The surface photovoltage is the change:

$$\mathrm{SPV}=V_0-V_{\rm lit}+V_D .$$

It approaches $V_0$ when both $V_{\rm lit}$ and $V_D$ are small.

**Q.** Can both be small in GaN?

**A.** Not to within $kT/q$ for these parameters. With rough mobilities of 1000 and 30 cm$^2$/Vs, $b=33.3$. At the density where the bending has fallen to 26 mV, the Dember voltage is already 88 mV.

In the following table the SPV comes from a steady-state transport calculation with an absorption length of 100 nm, a lifetime of 1 ns and no surface recombination. The columns $V_{\rm lit}$ and $V_D$ come from the formulas above, evaluated at the excess $D$ found in that calculation. Voltages are in mV.

| photons/(cm² s) | $V_{\rm lit}$ | $V_D$ | SPV |
|---|---|---|---|
| $3\times10^{17}$ | 318 | 0 | 682 |
| $3\times10^{19}$ | 160 | 2 | 841 |
| $3\times10^{21}$ | 46 | 57 | 1012 |
| $3\times10^{22}$ | 16 | 111 | 1095 |

At the top flux $D=92.4$, so $s/\sqrt{8D}=0.319$ and $V_{\rm lit}=2(25.85)\,\mathrm{arsinh}(0.319)=16$ mV. The Dember voltage is $25.85(0.942)\ln(96.2)=111$ mV. The sum, $1000-16+111=1095$ mV, exceeds the dark bending.

As a control, lower the electron mobility to 30 cm$^2$/Vs and hold the other parameters and the flux fixed. Then $V_D=0$, and the top-flux SPV is 986 mV, with 14 mV of bending left. This is the saturation you expected.

**Q.** You assumed flat quasi-Fermi levels and a neutral bulk. Does the transport calculation assume them too?

**A.** No. It solves Poisson's equation with drift, diffusion, generation and recombination of both carriers. For the comparison I take $D$ from its product $np$ at the surface, using $D(1+D)=np$. It therefore tests the relation between density and voltage, not a formula for density against flux.

With the surface charge removed, the transport solution and the Dember formula both give 111.2 mV at the top flux. With the charge present, the full sum agrees within 7 mV over five decades of flux, for both mobility ratios. The largest difference, 6.6 mV, occurs at the lowest flux with equal mobilities. The main cause is that slower electrons need a steeper quasi-Fermi level to carry their current: in the transport solution this level drops by about 7 mV across the layer.

**Q.** Could I recognize flat bands from the curve of SPV against flux?

**A.** Not from its slope alone. With the GaN parameters and the recombination law used here, the SPV rises by 84 mV in the first decade of flux and by 83 mV in the last. The first rise is a loss of bending. In the last, 54 mV is Dember voltage and 29 mV is loss of bending. With equal mobilities the last decade adds 27 mV, and the rise per decade shrinks further as $V_{\rm lit}\propto D^{-1/2}$.

The first rise exceeds $(kT/q)\ln10=60$ mV because the excess grows by a factor of 29 in that decade, from $1.21\times10^{12}$ to $3.56\times10^{13}$ cm$^{-3}$. The slope formula then gives about $0.97(25.85)\ln29=84$ mV. The fast growth comes from recombination inside the layer, which takes about 82% of the pairs at the lowest flux and 56% at ten times that flux, if the layer is taken to end where $n$ reaches half the doping. The model's rate is $np/[\tau(n+p)]$, with $\tau$ the lifetime. Where $n=p$ it is about $\sqrt D/(2\tau)$, against $D/\tau$ in the weakly excited bulk, so the layer weighs most at small $D$. This steep first rise belongs to the law, not to GaN as such: a rate $np/\tau$, equal in the weakly excited bulk, lets the excess grow only about tenfold in that decade and gives a rise of about 58 mV.

Conversely, a plateau does not prove flat bands. If some loss process stops $D$ from rising with flux, the SPV stops too, whatever bending remains.

**Q.** How far should I trust this for a real GaN surface?

**A.** The doping, mobilities and bending are plausible rough values, but samples differ widely, above all in lifetime and surface properties. The top flux is extreme: with 3.5 eV photons it means about 17 kW/cm$^2$, which calls for pulses. A 5 ns pulse would heat the absorbing layer by about 3 K if no heat spread, but it lasts only a few carrier lifetimes, so the steady state is approximate.

Real surfaces can also break the assumption that there is no surface recombination. A surface recombination velocity of $5\times10^4$ cm/s lowers the top-flux SPV from 1095 to 1078 mV. At the lowest flux it changes the SPV by less than 1 mV, because the remaining barrier keeps electrons from the surface. This covers one recombination law; surfaces with other trap kinetics may differ more. If trapping doubled the surface charge in light, the top-flux bending at the same excess would be 31 instead of 16 mV.

At the top density, electron degeneracy shifts the Fermi level by about 4 meV and exchange by about 6 meV at 300 K; the zero-temperature exchange formula gives 15 meV, but it overstates the shift because the gas is not degenerate. A rough Debye–Hückel estimate of the screening shift is larger, about 30 meV per carrier, and the screening length is about the exciton radius, so some pairs may be bound as excitons, which the model omits. These shifts are comparable with the remaining bending, so its value of 16 mV is good only as an order of magnitude, and shifts of this size also enter $V_D$. They are small beside the SPV of about 1.1 V. The dark surface field, 0.06 MV/cm, lies far below the rough breakdown field of 3 MV/cm.

For your measurement, estimate $D$ first. If it is well above one, the mobilities differ and the excess dies out before the back of the sample, subtract $V_D$ before comparing the signal with the dark bending. In a thin film the excess may reach the back, and the formula for $V_D$ then does not apply as it stands. The numerical output lists the intermediate fluxes and the equal-mobility series.

## Values computed for the example and the checks

```
kT/q = 25.85 mV at 300 K
GaN, rough: donors 1.0e+16 cm^-3, eps_r 9.0
mobilities 1000 and 30 cm2/Vs, ratio b = 33.3
lifetime 1.0 ns, absorption length 100 nm
dark bending V0 = 1.000 V = 38.68 kT/q
Debye length = 35.9 nm
surface charge = 3.113e+11 cm^-2, s = 8.681
dark mean depth of compensating charge = 159.8 nm
flat quasi-Fermi levels: excess/donors, bending (mV), depth (nm),
  hole share of compensation, separated charge (cm^-2)
    0.001   265.1   42.36  0.532 1.65e+11
    0.010   207.6   33.16  0.611 1.87e+11
    1.000    93.4   14.92  0.762 2.43e+11
  100.000    15.6    2.49  0.572 2.97e+11
no surface charge, top flux: transport 111.2 mV, Dember formula 111.2 mV
GaN: flux (cm^-2 s^-1), W/cm2, excess (cm^-3),
  V_lit, V_D, formula SPV, transport SPV (mV)
  3e+17 1.68e-01 1.21e+12  317.7    0.0   682.3   682.0
  3e+18 1.68e+00 3.56e+13  233.4    0.1   766.7   766.6
  3e+19 1.68e+01 6.59e+14  160.4    1.6   841.2   841.1
  3e+20 1.68e+02 8.73e+15   96.6   15.6   919.0   918.9
  3e+21 1.68e+03 9.20e+16   45.6   57.2  1011.6  1011.6
  3e+22 1.68e+04 9.24e+17   16.2  111.2  1095.0  1095.0
equal mobilities: flux (cm^-2 s^-1), W/cm2, excess (cm^-3),
  V_lit, V_D, formula SPV, transport SPV (mV)
  3e+17 1.68e-01 1.56e+12  311.5    0.0   688.5   682.0
  3e+18 1.68e+00 4.02e+13  230.3    0.0   769.7   766.4
  3e+19 1.68e+01 7.31e+14  157.8    0.0   842.2   839.8
  3e+20 1.68e+02 1.03e+16   92.7    0.0   907.3   906.4
  3e+21 1.68e+03 1.18e+17   41.2    0.0   958.8   958.7
  3e+22 1.68e+04 1.21e+18   14.2    0.0   985.8   985.8
largest formula-transport difference = 6.57 mV
SPV rise in first and last flux decade, GaN: 84.5, 83.3 mV
SPV rise in first and last flux decade, equal mobilities: 84.4, 27.0 mV
high-injection closed form at top flux: V_lit = 16.24 mV
bending equals kT/q at excess 3.44e+17 cm^-3; V_D there 87.5 mV
surface recombination 5e+04 cm/s: SPV at lowest and top flux 681.7, 1077.9 mV
surface charge doubled in light: V_lit = 31.1 mV at top excess
electron degeneracy: n/Nc = 0.42, level shift 3.8 meV
exchange shift of electrons, rough = 15 meV
radiative lifetime at top excess, rough = 21 ns
heating by a 5 ns pulse, no heat spread = 2.8 K
dark surface field = 0.063 MV/cm, rough breakdown 3 MV/cm
interband tunnelling exponent at that field = 3060
```
